# Transmission of a two-site device and the failure of its eigenvector expansion: test program

```python
# Result under test: a two-site device with equal site energies e0, hopping t
# and wide-band broadenings GL (site 1) and GR (site 2) has the transmission
#   T(E) = GL*GR*t^2 / |z^2 - s^2|^2,   z = E - e0 + i*(GL+GR)/4,
#   s^2 = t^2 - d^2,   d = (GL-GR)/4,
# and its effective Hamiltonian lacks an eigenvector basis when |GL-GR| = 4t,
# although T(E) stays finite there. All energies are in eV, T is per spin.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def heff(GL, GR, t, e1=0.0, e2=0.0):
    return np.array([[e1 - 0.5j * GL, t], [t, e2 - 0.5j * GR]], dtype=complex)


def green(E, H):
    return np.linalg.inv(E * np.eye(2) - H)


def trans_inverse(E, GL, GR, t, e1=0.0, e2=0.0):
    return GL * GR * abs(green(E, heff(GL, GR, t, e1, e2))[0, 1])**2


def trans_formula(E, GL, GR, t):
    z = E + 0.25j * (GL + GR)
    s2 = t**2 - ((GL - GR) / 4)**2
    return GL * GR * t**2 / abs(z**2 - s2)**2


def trans_waves(E, GL, GR, t, W):
    """Wave matching to semi-infinite chains of half bandwidth W.

    Unknowns: reflected amplitude, two site amplitudes, transmitted amplitude.
    """
    tau = W / 2
    q = (E - 1j * np.sqrt(W**2 - E**2)) / W      # outgoing wave factor
    cL, cR = np.sqrt(GL * tau / 2), np.sqrt(GR * tau / 2)
    A = np.array([[E - tau * q, -cL, 0, 0],
                  [-cL, E, -t, 0],
                  [0, -t, E, -cR],
                  [0, 0, -cR, E - tau * q]], dtype=complex)
    b = np.array([tau * np.conj(q) - E, cL, 0, 0], dtype=complex)
    r, _, _, a = np.linalg.solve(A, b)
    assert abs(abs(r)**2 + abs(a)**2 - 1) < 1e-8   # current conservation
    return abs(a)**2


def expansion_terms(E, H):
    """Separate eigenvector contributions to G, and the projectors."""
    lam, V = np.linalg.eig(H)
    P = [np.outer(V[:, n], V[:, n]) / (V[:, n] @ V[:, n]) for n in range(2)]
    return [P[n] / (E - lam[n]) for n in range(2)], P


t, GR = 0.2, 0.4
GL = GR + 4 * t
gam = (GL + GR) / 4
energies = np.linspace(-1.5, 1.5, 31)

# Transmission formula against wave matching, including the special point
wave_err = 0.0
for gl, gr in [(0.4, 0.4), (0.8, 0.4), (GL, GR), (2.0, 0.4), (0.4, 2.0)]:
    for E in energies:
        wave_err = max(wave_err, abs(trans_waves(E, gl, gr, t, 1e5)
                                     - trans_formula(E, gl, gr, t)))
assert wave_err < 1e-4     # remaining difference is of order energy/bandwidth

# Numerical eigenvector expansion on both sides of the special point
for gl, gr in [(0.4, 0.4), (0.8, 0.4), (2.0, 0.4), (0.4, 2.0)]:
    for E in energies:
        G12 = sum(expansion_terms(E, heff(gl, gr, t))[0])[0, 1]
        assert abs(gl * gr * abs(G12)**2 - trans_formula(E, gl, gr, t)) < 1e-11

# Symbolic: where eigenvalues merge, and what the matrix is there
x, e = sp.symbols('x e', real=True)
ts, a, b = sp.symbols('t a b', positive=True)
Hs = sp.Matrix([[e - sp.I * a / 2, ts], [ts, e - sp.I * b / 2]])
charpoly = sp.expand((x * sp.eye(2) - Hs).det())
disc = sp.expand(sp.discriminant(charpoly, x))
for sign in (1, -1):
    assert sp.expand(disc.subs(a, b + sign * 4 * ts)) == 0
    He = Hs.subs(a, b + sign * 4 * ts)
    N = (He - He.trace() / 2 * sp.eye(2)).applyfunc(sp.expand)
    assert (N * N).applyfunc(sp.expand) == sp.zeros(2, 2)
    assert N != sp.zeros(2, 2)           # nonzero, so only one eigenvector
assert sp.degree(disc, a) == 2           # hence no further merging points

# Jordan form of G at the special point against direct inversion
H0 = heff(GL, GR, t)
M0 = H0 + 1j * gam * np.eye(2)
for E in energies:
    z = E + 1j * gam
    assert np.allclose(green(E, H0), np.eye(2) / z + M0 / z**2, atol=1e-11)

# Projector norm near the special point, from both sides
for eta in (1e-2, -1e-2, 1e-4, -1e-4):
    gl = GR + 4 * t * (1 + eta)
    d = (gl - GR) / 4
    predicted = max(t, abs(d)) / np.sqrt(abs(t**2 - d**2))
    for P in expansion_terms(0.0, heff(gl, GR, t))[1]:
        assert abs(np.linalg.norm(P, 2) / predicted - 1) < 1e-6

# Peak splitting condition and peak position, from inversion on a grid
grid = np.linspace(0, 0.1, 201)
top_split = grid[np.argmax([trans_inverse(E, 0.4, 0.39, t) for E in grid])]
top_single = grid[np.argmax([trans_inverse(E, 0.4, 0.41, t) for E in grid])]
peak_pred = np.sqrt(t**2 - (0.4**2 + 0.39**2) / 8)
assert abs(top_split - peak_pred) < 1e-3 and top_single == 0

# Half width at half maximum at the special point
T0 = trans_inverse(0.0, GL, GR, t)
hwhm = brentq(lambda E: trans_inverse(E, GL, GR, t) - T0 / 2, 0.0, 2.0)
assert abs(hwhm - gam * np.sqrt(np.sqrt(2) - 1)) < 1e-9


# Loss of digits in the floating-point eigenvector expansion
def expansion_error(eta):
    H = heff(GR + 4 * t * (1 + eta), GR, t)
    return max(np.abs(sum(expansion_terms(E, H)[0]) - green(E, H)).max()
               for E in (0.0, 0.13, 0.37))


err_far = max(expansion_error(k * 1e-1) for k in (1, 2, 3, 5, 7))
err_near = max(expansion_error(k * 1e-10) for k in (1, 2, 3, 5, 7))
assert err_far < 1e-12 and err_near > 1e-10

# Neglected effects: temperature and finite lead bandwidth (bands centred on
# e0; an off-centre band can change T considerably more)
kT = const.k * 300 / const.e
T_thermal = quad(lambda E: trans_inverse(E, GL, GR, t)
                 / (4 * kT * np.cosh(E / (2 * kT))**2), -40 * kT, 40 * kT,
                 points=[0.0], limit=200)[0]
W_real = 5.0
band_change = max(abs(trans_waves(E, GL, GR, t, W_real)
                      - trans_formula(E, GL, GR, t))
                  for E in np.linspace(-1, 1, 201))

# Neglected effect: on-site repulsion U in spin-restricted mean field,
# Fermi energy at zero, bare levels at e_bare. The restricted solution is
# unstable here: a spin-polarized one exists, with a different T for each spin.
U, e_bare = 1.0, 0.3


def occupations(e1, e2):
    H = heff(GL, GR, t, e1, e2)

    def dos(E, i):
        det = (E - H[0, 0]) * (E - H[1, 1]) - t**2
        return -((E - H[1 - i, 1 - i]) / det).imag / np.pi
    return np.array([quad(dos, -np.inf, 0.0, args=(i,), limit=200)[0]
                     for i in range(2)])


levels = np.array([e_bare, e_bare])
for _ in range(60):
    target = e_bare + U * (occupations(*levels) - 0.5)
    levels = 0.5 * levels + 0.5 * target
occ = occupations(*levels)
assert np.abs(e_bare + U * (occ - 0.5) - levels).max() < 1e-6
T_bare = trans_inverse(0.0, GL, GR, t, e_bare, e_bare)
T_hartree = trans_inverse(0.0, GL, GR, t, *levels)
lam_h = np.linalg.eigvals(heff(GL, GR, t, *levels))
dos_res = -green(0.0, H0)[1, 1].imag / np.pi

# Neglected effect: vibrations. The two times below don't show it to be small:
# the mean time from site 1 out to the right lead is 3*hbar/(2*gam) = 2.5 fs,
# in which a 0.2 eV vibration advances by about 0.75 rad, and a moderate
# coupling to it lowers the peak of T markedly.
hbar_eVs = const.hbar / const.e
lifetime = hbar_eVs / (2 * gam) * 1e15
vib = 0.2
period = 2 * np.pi * hbar_eVs / vib * 1e15

print(f"hopping t = {t:.3f} eV")
print(f"left, right broadening = {GL:.3f}, {GR:.3f} eV")
print(f"mean half width gamma = {gam:.3f} eV")
print(f"largest |T(waves) - T(formula)| = {wave_err:.1e}")
for gl in (0.8, 2.0):
    for lam in np.linalg.eigvals(heff(gl, GR, t)):
        print(f"left broadening {gl:.1f} eV: eigenvalue - e0 = "
              f"{lam.real:+.4f} {lam.imag:+.4f}i eV")
    print(f"left broadening {gl:.1f} eV: T(e0) = "
          f"{trans_inverse(0.0, gl, GR, t):.4f}")
print("At the special point:")
for E in (0.0, 0.2, 0.4, 0.8):
    print(f"  T at E - e0 = +-{E:.1f} eV: {trans_inverse(E, GL, GR, t):.4f}")
print(f"  half width at half maximum = {hwhm:.4f} eV")
G_quantum = 2 * const.e**2 / const.h * 1e6
print(f"  conductance quantum 2e^2/h = {G_quantum:.2f} uS")
print(f"  conductance on resonance, 0 K = {G_quantum * T0:.2f} uS")
print(f"  |G12(e0)| = {abs(green(0.0, H0)[0, 1]):.4f} 1/eV")
print("Approach, GL - GR = 4t(1+eta), at E = e0:")
for eta in (1e-2, 1e-4, 1e-6):
    gl = GR + 4 * t * (1 + eta)
    terms, P = expansion_terms(0.0, heff(gl, GR, t))
    big = max(abs(g[0, 1]) for g in terms)
    tot = abs(sum(terms)[0, 1])
    print(f"  eta {eta:.0e}: larger term {big:.2f} 1/eV, sum {tot:.4f} 1/eV")
    print(f"    projector norm {np.linalg.norm(P[0], 2):.2f}, "
          f"T = {gl * GR * tot**2:.5f}")
print(f"expansion error in G, eta 0.1 to 0.7: {err_far:.1e} 1/eV")
print(f"expansion error in G, eta 1e-10 to 7e-10: {err_near:.1e} 1/eV")
print(f"peak test GL,GR = 0.40,0.39 eV: peak at +-{peak_pred:.4f} eV")
print("Neglected effects:")
print(f"  kT at 300 K = {kT:.4f} eV, thermal average of T = {T_thermal:.4f}")
print(f"  lead half bandwidth {W_real:.1f} eV: largest change of T within "
      f"1 eV = {band_change:.4f}")
print(f"  repulsion U = {U:.1f} eV, bare level {e_bare:.1f} eV above Fermi")
print(f"  occupations per spin = {occ[0]:.4f}, {occ[1]:.4f}")
print(f"  shifted levels = {levels[0]:.4f}, {levels[1]:.4f} eV")
print(f"  site detuning = {levels[0] - levels[1]:.4f} eV")
print(f"  eigenvalue distance |difference| = {abs(lam_h[0]-lam_h[1]):.4f} eV")
print(f"  T at Fermi energy: bare {T_bare:.4f}, mean field {T_hartree:.4f}")
print(f"  site-2 density of states on resonance = {dos_res:.4f} 1/eV")
print(f"  U times that density = {U * dos_res:.3f}")
print(f"  decay time scale hbar/(2 gamma) = {lifetime:.3f} fs")
print(f"  period of a {vib:.1f} eV vibration = {period:.1f} fs")
print("all assertions hold")
```

Output:

```
hopping t = 0.200 eV
left, right broadening = 1.200, 0.400 eV
mean half width gamma = 0.400 eV
largest |T(waves) - T(formula)| = 2.0e-06
left broadening 0.8 eV: eigenvalue - e0 = +0.1732 -0.3000i eV
left broadening 0.8 eV: eigenvalue - e0 = -0.1732 -0.3000i eV
left broadening 0.8 eV: T(e0) = 0.8889
left broadening 2.0 eV: eigenvalue - e0 = +0.0000 -0.9464i eV
left broadening 2.0 eV: eigenvalue - e0 = +0.0000 -0.2536i eV
left broadening 2.0 eV: T(e0) = 0.5556
At the special point:
  T at E - e0 = +-0.0 eV: 0.7500
  T at E - e0 = +-0.2 eV: 0.4800
  T at E - e0 = +-0.4 eV: 0.1875
  T at E - e0 = +-0.8 eV: 0.0300
  half width at half maximum = 0.2574 eV
  conductance quantum 2e^2/h = 77.48 uS
  conductance on resonance, 0 K = 58.11 uS
  |G12(e0)| = 1.2500 1/eV
Approach, GL - GR = 4t(1+eta), at E = e0:
  eta 1e-02: larger term 9.44 1/eV, sum 1.2438 1/eV
    projector norm 7.12, T = 0.74751
  eta 1e-04: larger term 89.01 1/eV, sum 1.2499 1/eV
    projector norm 70.72, T = 0.74998
  eta 1e-06: larger term 884.51 1/eV, sum 1.2500 1/eV
    projector norm 707.11, T = 0.75000
expansion error in G, eta 0.1 to 0.7: 2.9e-15 1/eV
expansion error in G, eta 1e-10 to 7e-10: 3.1e-06 1/eV
peak test GL,GR = 0.40,0.39 eV: peak at +-0.0314 eV
Neglected effects:
  kT at 300 K = 0.0259 eV, thermal average of T = 0.7309
  lead half bandwidth 5.0 eV: largest change of T within 1 eV = 0.0247
  repulsion U = 1.0 eV, bare level 0.3 eV above Fermi
  occupations per spin = 0.4105, 0.3425
  shifted levels = 0.2105, 0.1425 eV
  site detuning = 0.0681 eV
  eigenvalue distance |difference| = 0.2338 eV
  T at Fermi energy: bare 0.3072, mean field 0.5787
  site-2 density of states on resonance = 1.1937 1/eV
  U times that density = 1.194
  decay time scale hbar/(2 gamma) = 0.823 fs
  period of a 0.2 eV vibration = 20.7 fs
all assertions hold
```
